# Why consecutive electrode potentials do not add, but free energies do

A potential–pH diagram is to be drawn for a metal M that forms two ions, M³⁺ and M²⁺. The data give a standard potential for reducing M³⁺ to M²⁺ and another for reducing M²⁺ to the metal, but none for the direct couple M³⁺/M. Two decisions hang on the missing number: where the M³⁺/M line lies, and whether the overall oxidation of the metal to M³⁺ by acid is downhill in free energy under standard conditions. Take as round model values, with no particular metal implied,

$$\mathrm{M^{3+}+e^-\to M^{2+}},\qquad E_1=+0.80\ \mathrm{V},$$

$$\mathrm{M^{2+}+2e^-\to M},\qquad E_2=-0.50\ \mathrm{V}.$$

Adding the potentials gives $+0.30$ V, which makes this oxidation uphill. The correct value is $-0.067$ V, which makes it downhill, although the product to expect is still M²⁺, as a later section shows.

## The belief and its appeal

The belief is this: if two half-reactions add up to a third, their standard potentials add up to the third potential. It resembles two correct procedures. Reaction enthalpies and free energies do add when reactions are added. And in a complete cell, two electrode potentials are combined without any weights:

$$E_{\text{cell}}=E_{\text{cathode}}-E_{\text{anode}}.$$

If potentials may be subtracted there, it seems they may be added here. The answer lies in what happens to the electrons, and for that the link between potential and free energy is needed.

## From potential to free energy

All potentials below are reduction potentials measured against the standard hydrogen electrode (SHE), at one temperature and pressure; the numerical values are for 298.15 K. The symbols $E_1$, $E_2$ and $E_{13}$ denote standard potentials; $E$ without a subscript is the actual potential of an electrode. Activities are dimensionless, and the pure metal has activity 1.

A reduction potential belongs to a complete cell whose other electrode is the SHE. The first step, for instance, stands for

$$\mathrm{M^{3+}+\tfrac12 H_2\to M^{2+}+H^+}.$$

Let such a reaction proceed reversibly by one mole in a cell that holds every species in its standard state and is so large that no activity changes. A charge of magnitude $nF$ passes through the outer circuit, where $n$ is the number of electrons in the reaction as written and $F$ is the Faraday constant. The cell delivers the electrical work $nFE^\circ$. At constant temperature and pressure, the reversible work delivered, apart from expansion work, equals the decrease in Gibbs energy. Therefore

$$\Delta G^\circ=-nFE^\circ .$$

Now write the same reaction with every coefficient doubled. Twice as much material reacts, so $\Delta G^\circ$ doubles; twice as many electrons pass, so $n$ doubles. The ratio $E^\circ=-\Delta G^\circ/(nF)$ stays the same. The free energy of reaction scales with the amount converted, while the potential is an energy per unit charge. Adding potentials is like adding prices per kilogram to find the price per kilogram of a mixture: the amounts are missing.

## The two-step potential

Let the first step take $n_1$ electrons and the second $n_2$, both written for one atom of M. Written as full cell reactions for the model metal, they are

$$\mathrm{M^{3+}+\tfrac12 H_2\to M^{2+}+H^+},$$

$$\mathrm{M^{2+}+H_2\to M+2H^+}.$$

Their sum is

$$\mathrm{M^{3+}+\tfrac32 H_2\to M+3H^+}.$$

The ion M²⁺ is produced in one step and consumed in the other, in the same standard state, so it cancels. Because the Gibbs energy is a function of state, its change does not depend on whether the conversion is made directly or through M²⁺:

$$\Delta G_{13}=\Delta G_1+\Delta G_2 .$$

The direct reaction takes $n_1+n_2$ electrons. Replacing each free energy by its potential gives

$$-(n_1+n_2)FE_{13}=-n_1FE_1-n_2FE_2 .$$

Division by $-(n_1+n_2)F$ yields

$$\boxed{E_{13}=\frac{n_1E_1+n_2E_2}{n_1+n_2}}$$

The potential of the direct couple is the mean of the step potentials, weighted by electrons. For a longer chain the same cancellation occurs at each intermediate, so $\sum_i n_iFE_i$ replaces the two terms and

$$E_{\text{overall}}=\frac{\sum_i n_iE_i}{\sum_i n_i}.$$

For the model metal the arithmetic is as follows. The first step has

$$\Delta G_1=-1\cdot F\cdot(0.80\ \mathrm{V})=-77.19\ \mathrm{kJ/mol},$$

and the second has

$$\Delta G_2=-2\cdot F\cdot(-0.50\ \mathrm{V})=+96.49\ \mathrm{kJ/mol}.$$

Their sum is $+19.30$ kJ/mol, and hence

$$E_{13}=\frac{1(0.80)+2(-0.50)}{3}\ \mathrm{V}=-0.0667\ \mathrm{V}.$$

The first step has the larger potential in magnitude, but the second carries twice the charge, and its free energy decides the sign.

## How wrong the shortcuts are

Subtracting $E_2$ from the boxed result gives

$$E_{13}-E_2=\frac{n_1(E_1-E_2)}{n_1+n_2},$$

and subtracting the result from $E_1$ gives

$$E_1-E_{13}=\frac{n_2(E_1-E_2)}{n_1+n_2}.$$

Both differences have the sign of $E_1-E_2$, so $E_{13}$ lies between the two step potentials. This is a quick check on any calculation. If $n_2$ is much larger than $n_1$, $E_{13}$ approaches $E_2$.

The plain sum agrees with the weighted mean when

$$n_1E_1+n_2E_2=(n_1+n_2)(E_1+E_2).$$

Multiplying out the right side and cancelling the common terms leaves $n_2E_1+n_1E_2=0$. That is a numerical accident, and it depends on the choice of reference electrode.

The unweighted mean, a tempting repair, differs from the correct value by

$$E_{13}-\frac{E_1+E_2}{2}=\frac{(n_1-n_2)(E_1-E_2)}{2(n_1+n_2)} .$$

It is right if the two steps carry equal numbers of electrons, or if their potentials coincide. Here it gives $+0.15$ V, again with the wrong sign.

The reference electrode exposes the fault of the sum without any thermodynamic data. Suppose the potentials are restated against an electrode that lies $\delta$ above the SHE. Each potential then falls by $\delta$. The weighted mean becomes

$$\frac{n_1(E_1-\delta)+n_2(E_2-\delta)}{n_1+n_2}=E_{13}-\delta,$$

as a potential must. The sum becomes $E_1+E_2-2\delta$. With $\delta=0.20$ V, the correct value moves from $-0.0667$ to $-0.2667$ V, while the sum moves from $+0.30$ to $-0.10$ V, a change of 0.40 V. A quantity that shifts by twice the change of reference is not an electrode potential.

## Why a complete cell needs no weights

In a complete cell one half-reaction runs as a reduction and the other as an oxidation. Both are first scaled to the same number $n$ of electrons, so that none remain in the sum. The reduction contributes $-nFE_{\text{cathode}}$; the reversed half-reaction contributes $+nFE_{\text{anode}}$. The total is

$$\Delta G=-nF(E_{\text{cathode}}-E_{\text{anode}}),$$

and dividing by $-nF$ gives the familiar difference. The weights are present, but they are equal and cancel.

The reaction $\mathrm{2M^{3+}+M\to 3M^{2+}}$ shows this. Two moles of the first step supply $-2FE_1$, and one mole of the second step, reversed, supplies $+2FE_2$. The cell potential is $E_1-E_2=1.30$ V, although the first step was doubled. In consecutive reductions, by contrast, the electrons stand on the same side of both equations. They accumulate instead of cancelling, and each step keeps its own weight.

## The same result from one electrode

The result can also be reached without adding half-reaction free energies. Put M, M²⁺ and M³⁺ in mutual equilibrium at one electrode. It has one potential $E$, and both couples must obey the Nernst equation at that potential. With $a_2$ and $a_3$ the activities of M²⁺ and M³⁺,

$$E=E_2+\frac{RT}{n_2F}\ln a_2,\qquad E=E_1+\frac{RT}{n_1F}\ln\frac{a_3}{a_2}.$$

Solving each equation for its logarithm gives

$$\ln a_2=\frac{n_2F(E-E_2)}{RT},\qquad \ln a_3-\ln a_2=\frac{n_1F(E-E_1)}{RT}.$$

Adding them removes $a_2$:

$$RT\ln a_3=F\left[(n_1+n_2)E-n_1E_1-n_2E_2\right].$$

The standard potential of M³⁺/M is the value of $E$ at $a_3=1$. The left side then vanishes, and the weighted mean follows. This was tested by solving the separate Nernst equations numerically for 300 random chains of two to four steps; the largest deviation from the weighted formula was $3.6\times10^{-15}$ V, which is rounding error.

This route also shows what the standard potential does not promise. At $E=-0.0667$ V the equilibrium activity of M²⁺ would be

$$\log_{10}a_2=\frac{2F(-0.0667+0.50)\ \mathrm{V}}{RT\ln 10}=14.65 .$$

No solution has such an activity. The metal and M³⁺ at unit activity cannot rest in equilibrium together; they react to form M²⁺. The value of $E_{13}$ remains valid as a statement about free energy, even though this electrode cannot be set up at equilibrium.

If instead M²⁺ has unit activity beside the metal, then $E=E_2=-0.50$ V, and the second relation gives $RT\ln a_3/F=-1.30$ V, or $\log_{10}a_3=-21.97$. The direct couple must return the same electrode potential:

$$E=E_{13}+\frac{RT}{3F}\ln a_3=-0.0667\ \mathrm{V}-\frac{1.30\ \mathrm{V}}{3}=-0.50\ \mathrm{V}.$$

It does. With $+0.30$ V in place of $E_{13}$, one electrode would have two potentials at once.

A milder case allows a check at ordinary activities. Take $E_1=+0.05$ V and $E_2=+0.02$ V, and let one litre of ideal solution, initially holding 1 mol of M³⁺, react with excess metal. Minimizing the Gibbs energy numerically gives $a_3=0.3203$ and $a_2=1.0196$. The equilibrium constant is then $a_2^3/a_3^2=10.33$, in agreement with $\exp[2F(E_1-E_2)/RT]$. The M²⁺/M couple puts the electrode at $+0.02025$ V. The standard potential of the direct couple follows as

$$E_{13}=0.02025\ \mathrm{V}-\frac{RT}{3F}\ln 0.3203=0.0300\ \mathrm{V}.$$

The weighted formula gives $(0.05+2\times0.02)/3=0.03$ V; the sum would be 0.07 V. The chemical potentials of the ions were set from the two steps, so this calculation takes the additivity of free energy for granted. What it checks is that the equilibrium composition requires the weighted potential in the direct Nernst equation.

## Reading the sign: what acid does to the metal

Oxidation by acid under standard conditions is the reverse of the overall cell reaction:

$$\mathrm{M+3H^+\to M^{3+}+\tfrac32H_2},\qquad \Delta G=+3FE_{13}=-19.30\ \mathrm{kJ/mol}.$$

The false sum would give $+86.84$ kJ/mol. The error is more than 100 kJ/mol, and it reverses the verdict.

The negative sign does not mean that M³⁺ is the expected product. Reversing the two steps separately gives $-96.49$ kJ/mol for oxidation of the metal to M²⁺ and $+77.19$ kJ/mol for further oxidation to M³⁺. The total is downhill because the first part outweighs the second, but the lowest free energy is reached at M²⁺. The overall potential compares the two ends of the chain and is silent about the middle.

## Which lines belong on the diagram

The same comparison settles where the M³⁺/M line may be drawn. At electrode potential $E$ and unit activities, let $\Omega$ be the free energy of making each species from the metal, with the released electrons delivered to the electrode. For the metal $\Omega=0$. For the two ions

$$\Omega_2=n_2F(E_2-E),\qquad \Omega_3=(n_1+n_2)F(E_{13}-E).$$

The species with the lowest $\Omega$ predominates. The metal and M³⁺ are level at $E=E_{13}$. At that point the intermediate has

$$\Omega_2=n_2F(E_2-E_{13})=-\frac{n_1n_2}{n_1+n_2}F(E_1-E_2).$$

If $E_1>E_2$, this is negative: M²⁺ lies below both, and $E_{13}$ is not a boundary. The field of M²⁺ extends from $E_2$, where $\Omega_2=0$, to $E_1$, where $\Omega_3-\Omega_2=n_1F(E_1-E)$ vanishes. For the model metal the boundaries are $-0.50$ V and $+0.80$ V, and no M³⁺/M line should be drawn.

If $E_1<E_2$, the electrode potential would have to lie above $E_2$ for M²⁺ to beat the metal and below $E_1$ for it to beat M³⁺. No potential satisfies both, so M²⁺ has no field and the sole boundary is $E_{13}$. Interchanging the two model potentials gives

$$E_{13}=\frac{1(-0.50)+2(0.80)}{3}\ \mathrm{V}=+0.3667\ \mathrm{V}.$$

A numerical scan for the lowest $\Omega$ found the boundaries at these places in both orders.

If both ions are assigned a common activity $a$ other than 1, the M³⁺/M²⁺ boundary stays at $E_1$, because the activities cancel in the ratio. The M²⁺/M boundary moves to $E_2+(RT/n_2F)\ln a$, and this value takes the place of $E_2$ in the comparison. Dilution lowers it and so favours a field for the intermediate.

## Conditions, and the formula in reverse

The derivation needs the intermediate to cancel. If the first step ends in a free ion X while the second starts from a complex or hydroxide Y, the free energy of converting X to Y must be included, along with the ligands or protons involved:

$$E_{13}=\frac{n_1E_1+n_2E_2-\Delta G_{X\to Y}/F}{n_1+n_2}.$$

Steps that involve protons may be combined at a given pH if both potentials refer to that pH, since the free energies at fixed activities add just as the standard ones do. All potentials must share one reference and one temperature, and electrons must be counted per atom of M. Nothing here concerns rates: a downhill reaction may still be slow.

The formula can also recover a missing step. Multiplying by $n_1+n_2$ and isolating $E_1$ gives

$$E_1=\frac{(n_1+n_2)E_{13}-n_2E_2}{n_1}.$$

With the unrounded $E_{13}$ this returns $+0.80$ V. An error in $E_{13}$ is multiplied by $(n_1+n_2)/n_1$, here by 3: rounding it to $-0.07$ V gives $E_1=+0.79$ V. It is therefore safer to keep unrounded values through the calculation and to round only at the end. The full set of values is in the numerical output below.

## Computed results

```
Temperature: 298.15 K
Faraday constant: 96485.332 C/mol
Gas constant: 8.314463 J/(mol K)
Worked example, model metal M
E1, M3+ + e- -> M2+: +0.80 V
E2, M2+ + 2e- -> M: -0.50 V
Free energy of step 1: -77.19 kJ/mol
Free energy of step 2: +96.49 kJ/mol
Free energy of M3+ + 3e- -> M: +19.30 kJ/mol
E13 from added free energies: -0.0667 V
E13 from the two Nernst equations: -0.0667 V
False sum E1 + E2: +0.3000 V
Unweighted mean: +0.1500 V
M + 3H+ -> M3+ + 3/2 H2, true: -19.30 kJ/mol
Same reaction from false sum: +86.84 kJ/mol
E1 recovered from E13 and E2: +0.8000 V
Reference electrode changed
New reference lies above SHE by: 0.20 V
E13 on new scale: -0.2667 V
False sum on new scale: -0.1000 V
Activities in equilibrium with metal
log10 a(M2+) when a(M3+) = 1: 14.65
log10 a(M3+) when a(M2+) = 1: -21.97
Predominance boundaries at unit activities
Example, M / M2+: -0.5000 V
Example, M2+ / M3+: +0.8000 V
E1 and E2 interchanged, M / M3+: +0.3667 V
Weighted formula, interchanged: +0.3667 V
Gibbs energy minimization, 2M3+ + M -> 3M2+
Chosen E1 and E2: +0.05 V, +0.02 V
Equilibrium activity of M3+: 0.3203
Equilibrium activity of M2+: 1.0196
Equilibrium constant from composition: 10.333
Equilibrium constant from potentials: 10.333
Common electrode potential: +0.02025 V
E13 extracted from composition: +0.03000 V
E13 from weighted formula: +0.03000 V
Largest error in 300 random chains: 3.6e-15 V
```
